# Emergent magnetic field of the MnSi skyrmion lattice and its nonadiabatic correction: a numerical check

```python
"""
Result under test: electrons that follow a hexagonal skyrmion lattice
adiabatically feel a mean emergent field B = (h c / e) / A_cell, with
A_cell = 2 lambda^2 / sqrt(3); for lambda = 18 nm (the helix period of MnSi
at low temperature) about 11 tesla. Near 28 K, where the skyrmion lattice
forms, the period is nearer 16.5 nm, which gives about 13 tesla.

Symbols: lambda = helix period, q = 2 pi / lambda, M = magnetization in units
of one helix amplitude, m = its uniform part, n = majority spin direction
(opposite to M, since the electron moment is opposite to its spin),
split = exchange splitting, H_spin = -(split/2) n.sigma, charge = -e.
The applied field and the uniform part of M point along +z.
Lengths are in nm inside the program, fields in tesla.
"""
import numpy as np
from scipy.constants import h, hbar, e, c, k, m_e

# ---------- inputs (transport values are rough, round numbers) ----------
period = 18.0          # nm
uniform = 1.0          # uniform magnetization / helix amplitude
splitting = 0.5        # eV
speed = 1.0e5          # m/s
free_path = 5.0        # nm
mass_ratio = 5.0       # effective mass / electron mass
temperature = 28.0     # K
polarization = 0.1     # relative difference of the channel densities

q = 2 * np.pi / period
angles = 2 * np.pi * np.arange(3) / 3
Q = q * np.array([[np.cos(t), np.sin(t)] for t in angles])
cell = 2 * np.pi * np.linalg.inv(Q[:2])      # columns: lattice vectors
area = np.linalg.det(cell)
lattice_constant = np.linalg.norm(cell[:, 0])


def magnetization(x, y, m=uniform):
    x, y = np.broadcast_arrays(x, y)
    mx, my, mz = np.zeros(x.shape), np.zeros(x.shape), np.full(x.shape, m)
    for t, vec in zip(angles, Q):
        phase = vec[0] * x + vec[1] * y
        mx = mx + np.sin(t) * np.sin(phase)
        my = my - np.cos(t) * np.sin(phase)
        mz = mz - np.cos(phase)
    return np.stack([mx, my, mz], axis=-1)


def spin_direction(x, y, m=uniform):
    M = magnetization(x, y, m)
    return -M / np.linalg.norm(M, axis=-1, keepdims=True)


def cell_points(mesh, shift=0.0):
    u = (np.arange(mesh) + shift) / mesh
    a, b = np.meshgrid(u, u, indexing="ij")
    return (cell[0, 0] * a + cell[0, 1] * b,
            cell[1, 0] * a + cell[1, 1] * b)


def solid_angle_density(x, y):
    d = 1e-3
    nx = (spin_direction(x + d, y) - spin_direction(x - d, y)) / (2 * d)
    ny = (spin_direction(x, y + d) - spin_direction(x, y - d)) / (2 * d)
    return np.sum(spin_direction(x, y) * np.cross(nx, ny), axis=-1)


def winding_quadrature(mesh):
    x, y = cell_points(mesh)
    return solid_angle_density(x, y).mean() * area / (4 * np.pi)


def berry_flux(mesh, m=uniform, branch=0):
    """Flux quanta in each plaquette, from eigenvectors of H_spin.
    branch 0 = majority (lower level), 1 = minority (upper level)."""
    x, y = cell_points(mesh)
    n = spin_direction(x, y, m)
    H = np.zeros(x.shape + (2, 2), complex)
    H[..., 0, 0], H[..., 1, 1] = -n[..., 2], n[..., 2]
    H[..., 0, 1] = -(n[..., 0] - 1j * n[..., 1])
    H[..., 1, 0] = -(n[..., 0] + 1j * n[..., 1])
    u = np.linalg.eigh(H)[1][..., :, branch]
    u1, u2 = np.roll(u, -1, axis=0), np.roll(u, -1, axis=1)
    u12 = np.roll(u1, -1, axis=1)

    def overlap(a, b):
        return np.sum(a.conj() * b, axis=-1)
    loop = overlap(u, u1) * overlap(u1, u12) * overlap(u12, u2) * overlap(u2, u)
    # Berry phase = -arg(loop) = -(e / hbar c) * flux for charge -e
    return np.angle(loop) / (2 * np.pi)


def field_from_force(split, branch=1):
    """Spin dynamics on straight paths along x; the mean sideways force
    divided by e*speed is the field (tesla). branch = +1 or -1."""
    length = 4 * period                       # two repeats along x
    y = np.arange(48) * lattice_constant / 48
    omega = split * e / hbar
    total_angle = omega * length * 1e-9 / speed
    steps = max(2000, int(total_angle / 0.1))
    turn = total_angle / steps
    x = ((np.arange(steps) + 0.5) * length / steps)[:, None]
    d = 1e-3
    axis = spin_direction(x, y[None, :])
    slope = (spin_direction(x, y[None, :] + d)
             - spin_direction(x, y[None, :] - d)) / (2 * d)
    s = branch * spin_direction(0.0 * y, y)
    co, si = np.cos(turn), np.sin(turn)
    total = 0.0
    for n, dn in zip(axis, slope):
        along = np.sum(n * s, axis=1, keepdims=True)
        new = co * s - si * np.cross(n, s) + (1 - co) * along * n
        total += np.sum(dn * (s + new)) / (2 * len(y))
        s = new
    force = 0.5 * split * total / steps       # eV/nm
    return force * 1e9 / speed


# ---------- estimate in Gaussian units, then tesla ----------
charge_esu = e * c * 10
flux_quantum = (h * 1e7) * (c * 100) / charge_esu          # G cm^2
area_formula = 2 * period**2 / np.sqrt(3)                  # nm^2
field_gauss = flux_quantum / (area_formula * 1e-14)
field = field_gauss * 1e-4

# ---------- geometry and winding ----------
assert abs(area / area_formula - 1) < 1e-12
assert abs(lattice_constant - 2 * period / np.sqrt(3)) < 1e-10
coarse, fine = winding_quadrature(24), winding_quadrature(48)
assert abs(fine - 1) < 1e-4

expected = {-1.25: -2, -0.75: 1, 0.0: 1, 1.0: 1, 2.75: 1, 3.5: 0}
counts = {m: berry_flux(120, m).sum() for m in expected}
for m, number in expected.items():
    assert abs(counts[m] - number) < 1e-6
minority_count = berry_flux(120, uniform, 1).sum()
assert abs(minority_count + 1) < 1e-6

# ---------- local field: spinor overlaps against solid angle ----------
mesh = 96
local_berry = berry_flux(mesh) * (h / e) / (area * 1e-18 / mesh**2)
xc, yc = cell_points(mesh, 0.5)
local_angle = hbar / (2 * e) * solid_angle_density(xc, yc) * 1e18
local_error = np.max(np.abs(local_berry - local_angle)) / local_angle.max()
assert local_error < 0.01

# ---------- field read from the force on moving electrons ----------
force_major = field_from_force(splitting)
force_minor = field_from_force(splitting, -1)
force_medium = field_from_force(0.1)
force_weak = field_from_force(0.002)
assert abs(force_major / field - 1) < 0.02
assert abs(force_minor / field + 1) < 0.02
assert abs(force_weak) < 0.5 * field          # adiabatic following is lost

# ---------- Hall effect of two channels with opposite emergent field ----------
lifetime = free_path * 1e-9 / speed
mobility = e * lifetime / (mass_ratio * m_e)


def hall_resistivity(field_up, field_down):
    sigma = np.zeros((2, 2))
    for share, b in (((1 + polarization) / 2, field_up),
                     ((1 - polarization) / 2, field_down)):
        t = mobility * b
        sigma += share * mobility / (1 + t * t) * np.array([[1, -t], [t, 1]])
    return np.linalg.inv(sigma)[0, 1]


hall_field = hall_resistivity(field, -field) / hall_resistivity(1.0, 1.0)
assert abs(hall_field / (polarization * field) - 1) < 0.01

# ---------- sizes of neglected effects ----------
adiabatic = hbar * speed * q * 1e9 / (splitting * e)
broadening = hbar / lifetime / e
thermal = k * temperature / e
hall_angle = mobility * field
fermi_wave = mass_ratio * m_e * speed / hbar * 1e-9
assert max(adiabatic, broadening / splitting, thermal / splitting,
           hall_angle, q / fermi_wave) < 0.2
size = np.linalg.norm(magnetization(xc, yc), axis=-1)


def field_for(period_nm):
    return h / e / (2 * (period_nm * 1e-9)**2 / np.sqrt(3))


print(f"helix period: {period:.1f} nm")
print(f"wave number q: {q:.4f} 1/nm")
print(f"skyrmion lattice constant: {lattice_constant:.2f} nm")
print(f"area of one cell: {area:.1f} nm^2")
print(f"flux quantum hc/e: {flux_quantum:.4e} G cm^2")
print(f"mean emergent field: {field_gauss:.4e} G")
print(f"mean emergent field: {field:.2f} T")
print(f"field if the cell were a square of side lambda: {h/e/(period*1e-9)**2:.2f} T")
print(f"field for period 17 nm: {field_for(17):.2f} T")
print(f"field for period 19 nm: {field_for(19):.2f} T")
print(f"uniform part m of the texture: {uniform:.2f} helix amplitudes")
print(f"winding by quadrature, mesh 48: {fine:.8f}")
print(f"shift of winding, mesh 24 to 48: {fine - coarse:.1e}")
for m in expected:
    print(f"majority flux quanta per cell at m = {m:.2f}: {counts[m]:+.3f}")
print(f"minority flux quanta per cell at m = {uniform:.2f}: {minority_count:+.3f}")
print(f"smallest local field: {local_angle.min():.2f} T")
print(f"largest local field: {local_angle.max():.2f} T")
print(f"largest local mismatch, overlaps vs solid angle: {100*local_error:.2f} % of peak")
print(f"smallest |M|: {size.min():.2f} helix amplitudes")
print(f"largest |M|: {size.max():.2f} helix amplitudes")
print(f"exchange splitting (rough): {splitting:.2f} eV")
print(f"electron speed (rough): {speed:.1e} m/s")
print(f"field from force, majority, 0.5 eV: {force_major:+.3f} T")
print(f"field from force, minority, 0.5 eV: {force_minor:+.3f} T")
print(f"field from force, majority, 0.1 eV: {force_medium:+.3f} T")
print(f"field from force, majority, 0.002 eV: {force_weak:+.3f} T")
print(f"adiabatic parameter hbar v q / splitting: {adiabatic:.4f}")
print(f"mean free path (rough): {free_path:.1f} nm")
print(f"collision time: {lifetime*1e15:.1f} fs")
print(f"collision broadening hbar/tau: {1e3*broadening:.1f} meV")
print(f"temperature (rough): {temperature:.0f} K")
print(f"thermal energy: {1e3*thermal:.2f} meV")
print(f"effective mass (rough): {mass_ratio:.1f} electron masses")
print(f"mobility: {mobility*1e4:.1f} cm2/Vs")
print(f"Hall angle in the mean emergent field: {hall_angle:.4f} rad")
print(f"Fermi wave number m*v/hbar: {fermi_wave:.2f} 1/nm")
print(f"ratio q/k_F: {q/fermi_wave:.3f}")
print(f"channel polarization P (rough): {polarization:.2f}")
print(f"P times mean field: {polarization*field:.3f} T")
print(f"equivalent Hall field from two-channel tensor: {hall_field:.3f} T")
print("no test failed")
```

Printed output:

```
helix period: 18.0 nm
wave number q: 0.3491 1/nm
skyrmion lattice constant: 20.78 nm
area of one cell: 374.1 nm^2
flux quantum hc/e: 4.1357e-07 G cm^2
mean emergent field: 1.1054e+05 G
mean emergent field: 11.05 T
field if the cell were a square of side lambda: 12.76 T
field for period 17 nm: 12.39 T
field for period 19 nm: 9.92 T
uniform part m of the texture: 1.00 helix amplitudes
winding by quadrature, mesh 48: 0.99999997
shift of winding, mesh 24 to 48: 1.1e-13
majority flux quanta per cell at m = -1.25: -2.000
majority flux quanta per cell at m = -0.75: +1.000
majority flux quanta per cell at m = 0.00: +1.000
majority flux quanta per cell at m = 1.00: +1.000
majority flux quanta per cell at m = 2.75: +1.000
majority flux quanta per cell at m = 3.50: +0.000
minority flux quanta per cell at m = 1.00: -1.000
smallest local field: -3.61 T
largest local field: 25.71 T
largest local mismatch, overlaps vs solid angle: 0.07 % of peak
smallest |M|: 1.73 helix amplitudes
largest |M|: 2.50 helix amplitudes
exchange splitting (rough): 0.50 eV
electron speed (rough): 1.0e+05 m/s
field from force, majority, 0.5 eV: +11.041 T
field from force, minority, 0.5 eV: -11.041 T
field from force, majority, 0.1 eV: +10.947 T
field from force, majority, 0.002 eV: -0.047 T
adiabatic parameter hbar v q / splitting: 0.0460
mean free path (rough): 5.0 nm
collision time: 50.0 fs
collision broadening hbar/tau: 13.2 meV
temperature (rough): 28 K
thermal energy: 2.41 meV
effective mass (rough): 5.0 electron masses
mobility: 17.6 cm2/Vs
Hall angle in the mean emergent field: 0.0194 rad
Fermi wave number m*v/hbar: 4.32 1/nm
ratio q/k_F: 0.081
channel polarization P (rough): 0.10
P times mean field: 1.105 T
equivalent Hall field from two-channel tensor: 1.106 T
no test failed
```
